# Phonon and thermionic heat conduction across a 0.10 eV barrier

## Question

A barrier layer of GaAs-like material, one micrometre thick, separates two heavily doped electrodes. Its conduction-band edge is flat and lies 0.10 eV above the Fermi level, and its lattice thermal conductivity is 5 W/m/K. The electrodes are near 300 K, one slightly hotter than the other, and no net electric current flows. How much more heat do the phonons carry than the electrons that pass over the barrier? How does the answer scale with barrier height, temperature and thickness, and does it survive in a real layer?

## Answer

### The one-way electron flux

Let \(\phi\) be the height of the band edge above the equilibrium Fermi level, \(m=0.067\,m_e\) the electron mass, \(L\) the layer thickness and \(\kappa\) the lattice conductivity. All fluxes and conductances are per unit area. I first assume that electrons cross the layer without scattering, that every electron with energy above the edge is transmitted, and that none passes below it. Since \(\phi\) is several times \(kT\), Boltzmann statistics suffice.

The flux leaving one electrode over the barrier is the integral of velocity times occupation over forward momenta, with two spin states per cell \(h^3\):

\[
\Phi=\frac{2}{h^3}e^{-\phi/kT}\int_0^\infty\! dp_x\,\frac{p_x}{m}e^{-p_x^2/2mkT}\int_0^\infty\! 2\pi p_\perp dp_\perp\, e^{-p_\perp^2/2mkT}.
\]

The first integral is \(kT\), because \(p_x\,dp_x/m\) is the differential of the longitudinal energy. The second is \(2\pi mkT\), because \(p_\perp dp_\perp\) is \(m\) times the differential of the transverse energy. Hence

\[
\Phi=\frac{4\pi m(kT)^2}{h^3}e^{-\phi/kT},\qquad
e\Phi=AT^2e^{-\phi/kT},\qquad A=\frac{4\pi emk^2}{h^3}.
\]

The heat calculation also needs the energy distribution within this flux. In terms of the longitudinal and transverse energies \(E_x\) and \(E_\perp\), the integrand is proportional to \(e^{-(E_x+E_\perp)/kT}dE_x\,dE_\perp\). For a given total \(E=E_x+E_\perp\), \(E_x\) may lie anywhere from 0 to \(E\), which gives a factor \(E\). With \(x=E/kT\), the normalized distribution is therefore \(x e^{-x}\). Using \(\int_0^\infty x^n e^{-x}dx=n!\),

\[
\langle x\rangle=2!=2,\qquad \langle x^2\rangle=3!=6,\qquad \langle x^2\rangle-\langle x\rangle^2=2.
\]

An emitted electron thus carries on average \(2kT\) above the band edge.

### Heat flow at zero current

Let the electrodes have temperatures \(T_h\) and \(T_c\), with \(\Delta T=T_h-T_c\). At open circuit a voltage builds up until the two opposite particle fluxes are equal. Call their common value \(\Phi'\), and let \(U\) be the energy of the barrier top. Electrons from the hot side carry \(U+2kT_h\) each, and those from the cold side \(U+2kT_c\), so the net energy current is

\[
Q=\Phi'(U+2kT_h)-\Phi'(U+2kT_c)=2k\,\Delta T\,\Phi'.
\]

The barrier energy cancels. It makes no difference that heat is measured from the Fermi level, since that reference energy multiplies a vanishing net particle current. To first order in \(\Delta T\), \(\Phi'\) may be replaced by \(\Phi\), and

\[
K_e=2k\Phi .
\]

The barrier height enters through the number of electrons in transit, not through the heat that each exchange of a hot electron for a cold one delivers.

The phonon conductance is \(\kappa/L\), so the ratio is

\[
r=\frac{\kappa/L}{K_e}=\frac{\kappa}{2k\Phi L}
=\frac{\kappa}{2(k/e)AT^2L}\,e^{\phi/kT}.
\]

### The numbers

At 300 K, \(kT=25.85\) meV and \(\phi/kT=3.868\). With \(A=8.052\) A/cm²/K²,

\[
e\Phi=8.052\times(300)^2\times e^{-3.868}=1.51\times10^4\ \text{A/cm}^2 .
\]

This is \(1.514\times10^8\) A/m². Since \(k/e=(25.85\ \text{mV})/(300\ \text{K})\),

\[
K_e=2\times\frac{0.02585}{300}\times1.514\times10^8
=2.61\times10^4\ \text{W/m}^2\text{/K}.
\]

The phonons give \(5/10^{-6}=5\times10^6\) W/m²/K, and

\[
r=\frac{5\times10^6}{2.61\times10^4}\approx 190 .
\]

In the collisionless model the phonons therefore carry about two hundred times as much heat as the electrons.

### Why the open circuit matters

Suppose instead that the electrodes are short-circuited, so that their Fermi levels stay equal. One electrode then emits heat \(\Phi(\phi+2kT)\), measured from its Fermi level. From the flux formula, \(d\Phi/dT=(\Phi/T)(2+\phi/kT)\), so differentiation gives

\[
K_0=\frac{\Phi}{T}\left(2+\frac{\phi}{kT}\right)(\phi+2kT)+2k\Phi
=k\Phi\left[\left(\frac{\phi}{kT}+2\right)^2+2\right].
\]

The squared term is heat carried by a net particle current. It makes \(K_0\) 18 times larger than \(K_e\), and the phonon advantage falls to about 10.5. A statement about electronic heat conductance over a barrier has to say which electrical condition applies.

The same quantities give the thermoelectric performance. Let \(\delta\) be the difference between the barrier heights seen from the hot and the cold side at open circuit. Equal fluxes require, to first order,

\[
\left(2+\frac{\phi}{kT}\right)\frac{\Delta T}{T}-\frac{\delta}{kT}=0,
\qquad
|S|=\frac{\delta}{e\,\Delta T}=\frac{k}{e}\left(\frac{\phi}{kT}+2\right)=506\ \mu\text{V/K}.
\]

A small voltage \(V\) changes one flux relative to the other by the fraction \(eV/kT\). The electrical conductance is therefore \(G=e^2\Phi/kT=5.86\times10^9\) S/m². The figure of merit is

\[
ZT=\frac{S^2GT}{K_e+\kappa/L}\approx0.09 .
\]

The Seebeck coefficient is large, but the phonon leak dominates the denominator.

### Scaling with barrier height and temperature

From the formula for \(r\), at fixed \(\kappa\) and \(L\),

\[
\frac{\partial\ln r}{\partial\phi}=\frac1{kT},\qquad
\frac{\partial\ln r}{\partial\ln T}=-\left(2+\frac{\phi}{kT}\right)\approx-5.9 .
\]

Ten millielectronvolts of barrier height change the ratio by a factor \(e^{10/25.85}\approx1.47\): it is 130 at 0.09 eV and 282 at 0.11 eV. With \(\phi\) and \(\kappa\) held fixed, it is about 600 at 250 K and 81 at 350 K. These figures compare layers whose doping is adjusted to keep the band edge flat at the stated \(\phi\); they do not describe one sample. A flat layer needs donors (see below), and at fixed doping the donors set the electron density, and hence \(\phi\), in the middle of the layer. Where the middle is the barrier top, the flux is that fixed density times a thermal velocity proportional to \(T^{1/2}\), so \(r\propto T^{-1/2}\). With the doping chosen for 300 K, the mid-layer edge rises to 0.124 eV at 350 K and \(r\) is about 177 rather than 81; lowering only the offsets at the edges to 0.09 eV leaves \(r\) near 190. An error of 1 meV in the barrier already shifts \(r\) by about 4%, so the barrier must be known to about one millielectronvolt before the second digit of \(r\) means anything.

### A lower bound for elastic transport

The assumption of perfect transmission can fail in one direction only. Let an electron with scaled energy \(x\) above the edge be transmitted elastically with average probability \(t(x)\le1\), and write \(g(x)=x e^{-x}t(x)\). A temperature difference \(\Delta T\) and an opposing Fermi-level difference \(\delta\) change the Boltzmann occupation by the fraction \(y\,\Delta T/T-\delta/kT\), where \(y=\phi/kT+x\). Zero particle current requires

\[
\int_0^\infty g\left(y\frac{\Delta T}{T}-\frac{\delta}{kT}\right)dx=0
\quad\Rightarrow\quad
\frac{\delta}{kT}=\bar y\,\frac{\Delta T}{T},
\]

where the bar is an average with weight \(g\). The heat current is

\[
Q=\Phi\,kT\,\frac{\Delta T}{T}\int_0^\infty g\,y(y-\bar y)\,dx
=k\Phi\,\Delta T\int_0^\infty g\,(x-\bar x)^2dx .
\]

The last step uses \(\int g\,(y-\bar y)\,dx=0\) and \(y-\bar y=x-\bar x\). The mean minimizes the weighted square deviation, so replacing \(\bar x\) by 2 cannot lower the integral. Replacing \(t\) by 1 cannot lower it either. Therefore

\[
\int_0^\infty g\,(x-\bar x)^2dx\le\int_0^\infty g\,(x-2)^2dx\le\int_0^\infty x e^{-x}(x-2)^2dx=2 ,
\]

and \(K_e\le2k\Phi\). For given \(\phi\), \(\kappa\) and \(L\), the value 190 is a lower bound on \((\kappa/L)/K_e\) within the parabolic-band model with elastic transport over the barrier.

### Scattering and the dependence on thickness

The collisionless assumption fails badly for one micrometre at room temperature. Let \(F_+\) and \(F_-\) be the forward and backward fluxes inside the layer, and let scattering exchange them over a backscattering length \(\lambda\) that is the same at all energies:

\[
\frac{dF_+}{dz}=\frac{dF_-}{dz}=-\frac{F_+-F_-}{\lambda}.
\]

The difference \(J=F_+-F_-\) is constant, so \(F_+(L)=F_+(0)-JL/\lambda\). For injection from the left alone, \(F_-(L)=0\) and \(F_+(L)=J\). Hence

\[
\frac{J}{F_+(0)}=\frac{\lambda}{\lambda+L}.
\]

Every energy is reduced by the same factor, so \(K_e\) is reduced by it too.

The length \(\lambda\) follows from the mobility \(\mu\). The equilibrium electron density in the layer is \(n=(2/h^3)(2\pi mkT)^{3/2}e^{-\phi/kT}\). Dividing the flux by it gives

\[
v_R=\frac{\Phi}{n}=\sqrt{\frac{kT}{2\pi m}}=1.04\times10^5\ \text{m/s}.
\]

In a thick layer each one-way flux is nearly \(nv_R\), with \(n\) now the local density. Then \(J=-\lambda v_R\,dn/dz\), and the diffusion constant is \(D=\lambda v_R\). The Einstein relation gives \(D=\mu kT/e\). For a rough mobility of 4000 cm²/Vs, \(D=103\) cm²/s and \(\lambda\approx100\) nm. The reduction factor is 0.0905.

The two-flux model simplifies the angular distribution. An integral transport equation for isotropic elastic scattering, with the mean free path of 74.6 nm that gives the same \(D\), yields 0.0900. The simplification costs less than one per cent here.

With scattering the ratio becomes

\[
r=\frac{\kappa}{2k\Phi}\left(\frac1L+\frac1\lambda\right)\approx2100 .
\]

This changes the thickness dependence. The collisionless formula falls as \(1/L\) without limit. The corrected one levels off at \(\kappa/(2k\Phi\lambda)\approx1900\), because in a thick layer both conductances fall as \(1/L\). At this mobility, with \(\kappa\) and \(\phi\) fixed, no thickness brings this formula down to 190. It counts only electrons above the barrier and takes the phonon conductance as \(\kappa/L\); in layers a few nanometres thick, tunnelling and phonon interface resistance take over and the ratio can fall below that value. Even a tenfold higher mobility, which would make \(\lambda\) about equal to \(L\), would leave it at about 380 by this formula, or about 400 by the integral transport equation.

An energy-dependent \(\lambda\) alters the prefactor. If \(\lambda\propto E^s\), with \(s>-2\), the energy weight in the thick limit is \(x^{1+s}e^{-x}\), whose variance is \(s+2\). At fixed electrical conductance \(K_e\) then changes by the factor \((s+2)/2\), which is 1.5 for \(s=1\). Polar optical phonons in GaAs also scatter inelastically, which this treatment omits. The figure 2100 is thus an order of magnitude with a useful first digit at best.

### What keeps the barrier flat

The electrons in the layer have density \(n=9.1\times10^{15}\) cm⁻³. A flat band edge requires an equal density of ionized donors. Without them the negative charge raises the band edge in the middle.

Let \(U(z)\) be the band-edge energy measured from its mid-layer value, with \(z=0\) at the middle, and let \(n_0\) be the density there. Poisson's equation for electrons in equilibrium reads

\[
\frac{d^2U}{dz^2}=-\frac{e^2n_0}{\varepsilon}e^{-U/kT}.
\]

Try \(U=2kT\ln\cos az\). Its second derivative is \(-2kTa^2/\cos^2az=-2kTa^2e^{-U/kT}\), so it is a solution with \(a^2=e^2n_0/(2\varepsilon kT)\). It also satisfies \(U=U'=0\) at the middle.

Hold the density at the layer edges \(z=\pm L/2\) at \(n\), and define \(\theta=aL/2\) and the Debye length \(L_D=\sqrt{\varepsilon kT/(e^2n)}\). The edge condition is \(n_0=n\cos^2\theta\), which gives \(a=\cos\theta/(\sqrt2L_D)\) and

\[
\theta=\frac{L\cos\theta}{2\sqrt2\,L_D},\qquad
\Delta\phi=-2kT\ln\cos\theta .
\]

For a relative permittivity of 12.9, \(L_D=45\) nm, far less than \(L\). The barrier rises by 89 meV, nearly doubling. The collisionless ratio then becomes about 6100. Doping is therefore as essential to the original estimate as the absence of collisions.

### Smaller corrections

Abrupt band edges reflect electrons even above the barrier. For equal masses and longitudinal wave numbers \(k_1\) outside and \(k_2\) inside, one edge transmits \(T_1=4k_1k_2/(k_1+k_2)^2\). Summing the multiple reflections without interference gives

\[
\frac{T_1^2}{1-(1-T_1)^2}=\frac{T_1}{2-T_1}=\frac{2k_1k_2}{k_1^2+k_2^2}.
\]

With an electrode Fermi energy of 0.05 eV, the step is 0.15 eV. \(K_e\) falls to 0.63 of its ideal value, and the collisionless ratio rises to about 310.

Other corrections act the opposite way. Band nonparabolicity raises \(K_e\) by about 6%, and the L valleys, taken 0.29 eV above the band edge, by about 2%. Few electrons reach these valleys, but their energy lies far from the mean and so weighs heavily in the variance. Phonon resistance at two interfaces of roughly \(10^8\) W/m²/K each lowers the ratio to 174. Taken together as independent factors, these three effects move the collisionless value to about 160. The L-valley figure uses the valley separation of GaAs and depends exponentially on it. In an AlGaAs barrier with a 0.15 eV step the separation is nearer 0.17 eV, and the L valleys would then raise \(K_e\) by roughly 40%.

Fermi statistics change \(K_e\) by less than 1%. A temperature difference of 10 K, centred on 300 K, changes it by only about 0.03% if the open-circuit voltage raises the barrier seen from the hot side and lowers the one seen from the cold side by equal amounts. In a uniformly tilted layer with fixed band offsets, however, the barrier top lies at the cold edge, 0.10 eV above the cold electrode's Fermi level, and \(K_e\) falls by about 9%. The linear formula is then accurate only for smaller temperature differences. Tunnelling through the full thickness at an energy \(kT\) below the top is suppressed by about \(e^{-426}\).

### Comparison with real layers

The parameters resemble an n-type GaAs/AlGaAs heterobarrier cooler. Metal contacts to GaAs usually have much higher barriers, roughly 0.7 to 0.8 eV, for which over-barrier electron heat flow would be smaller by some ten orders of magnitude or more. The chosen \(\kappa\) is also low: bulk GaAs has roughly 45 W/m/K at room temperature, which would multiply by nine every ratio above that takes the phonon conductance as \(\kappa/L\); with the interface resistances included the gain would be only about fivefold. The assumption that a real one-micrometre layer breaks most plainly is collisionless flight, and this moves the estimate from about 190 to about 2000. Two hundredfold is the thermionic limit for a neutral, flat barrier; phonon dominance in an actual layer of this kind should be considerably stronger. The numerical output lists most of the values behind these estimates.

## Numbers as computed

```
Barrier height: 0.1 eV
Temperature: 300 K
Mass / free electron mass: 0.067
Layer thickness: 1 um
Lattice thermal conductivity: 5 W/m/K
Thermal energy kT: 25.85 meV
phi/kT: 3.868
Richardson constant: 8.052 A/cm2/K2
One-way current density: 1.514e+04 A/cm2
One-way particle flux: 9.451e+26 1/m2/s
Emission velocity v_R: 1.039e+05 m/s
Electron density = donors needed: 9.094e+15 1/cm3
Electrical conductance: 5.857e+09 S/m2
Seebeck magnitude: 505.7 uV/K
Lorenz number, numerical: 1.485e-08 V2/K2
Electronic K, open circuit: 2.61e+04 W/m2/K
Same, balanced numerically: 2.61e+04 W/m2/K
Electronic K, zero voltage: 4.754e+05 W/m2/K
Zero-voltage K / open-circuit K: 18.22
Phonon conductance: 5e+06 W/m2/K
RATIO phonon / open-circuit electronic: 191.6
Ratio phonon / zero-voltage electronic: 10.52
Collisionless figure of merit ZT: 0.0894
Mobility (rough): 4000 cm2/Vs
Diffusion constant: 103.4 cm2/s
Backscattering length lambda: 99.5 nm
Mean free path: 74.63 nm
Scattering factor lambda/(lambda+L): 0.0905
Scattering factor, slab equation: 0.08998
Ratio with scattering: 2117
Thick-layer limit of that ratio: 1926
Relative permittivity (rough): 12.9
Debye length: 45.02 nm
Barrier rise without donors: 89.44 meV
Collisionless ratio without donors: 6094
Electrode Fermi energy (rough): 0.05 eV
K factor, abrupt-edge reflection: 0.6261
Ratio with abrupt-edge reflection: 306
K change, Fermi statistics: -0.775 %
Nonparabolicity (rough): 0.61 1/eV
K change, nonparabolicity: 6.26 %
L-valley separation (rough): 0.29 eV
K change, L valleys: 1.6 %
Tunnel exponent, kT below top: 426.4
K change, 10 K difference: 0.0278 %
Phonon interface conductance (rough): 1e+08 W/m2/K
Ratio with two phonon interfaces: 174.2
Ratio, barrier 0.09 eV: 130.1
Ratio, barrier 0.11 eV: 282.1
Ratio at 250 K, same barrier and kappa: 598
Ratio at 350 K, same barrier and kappa: 81
```
